\section*{Site potential of an ion on an unrelaxed rock-salt (001) surface}

\section*{Question}

A rock-salt crystal is modelled as a rigid lattice of point charges $+Ze$ and $-Ze$ with nearest-neighbour distance $d$. The potential at an ion, due to all the other ions, is written
\begin{equation}
V=\mp M\,\frac{Ze}{4\pi\varepsilon_0 d},
\qquad
M=-\sum_{j}{}^{'}\,\frac{s_j}{r_j},
\label{eq:def}
\end{equation}
with the upper sign at a cation and the lower sign at an anion. Here $r_j$ is the distance to ion $j$ in units of $d$, $s_j=+1$ if ion $j$ has the same sign of charge as the chosen ion and $-1$ if it has the opposite sign, and the prime leaves out the chosen ion. With this convention $M$ is the same for both kinds of ion.

Two constants are given: $M_{\rm bulk}=1.7476$ for an ion deep in the crystal, and $M_{\rm layer}=1.6155$ for an ion in a single isolated (001) plane, which is a square checkerboard of charges. The crystal is cut along (001), and every remaining ion keeps its bulk position and charge. The potential is zero far outside. Parts (a) to (g) concern an ion in the outermost plane, whose constant is called $M_{\rm surf}$.

\section*{Part (a)}

\textit{Find the potential of one checkerboard plane at height $z$ directly above an ion of the plane. Explain why the crystal may be summed plane by plane.}

\subsection*{Answer}

Measure lengths in units of $d$ and potentials in units of $Ze/(4\pi\varepsilon_0 d)$, and count the ion below the field point as positive. The charge density in the plane is
\begin{equation}
\sigma(x,y)=\sum_{i,j}(-1)^{i+j}\,\delta(x-i)\,\delta(y-j).
\end{equation}
At integer $x,y$ the sign factor equals $e^{i\pi(x+y)}$. The array of delta functions without signs is $\sum_{p,q}e^{2\pi i(px+qy)}$. Their product is
\begin{equation}
\sigma(x,y)=\sum_{p,q}e^{i\pi[(2p+1)x+(2q+1)y]}
=\sum_{m,n\ {\rm odd}}e^{i\pi(mx+ny)},
\end{equation}
where $m$ and $n$ run over positive and negative odd integers.

Take one component, with wave number $G=\pi\sqrt{m^2+n^2}$. Off the plane its potential obeys Laplace's equation and must vanish far away, so it is $C\,e^{i\pi(mx+ny)}e^{-G|z|}$. In these units Poisson's equation is $\nabla^2\phi=-4\pi\rho$, so the slope in $z$ must drop by $4\pi$ across the plane. The slope is $+GC$ just below and $-GC$ just above, hence $2GC=4\pi$ and $C=2\pi/G$. Setting $x=y=0$ and adding the components gives
\begin{equation}
\phi(z)=\sum_{m,n\ {\rm odd}}\frac{2\pi}{G}\,e^{-Gz}
=2\sum_{m,n\ {\rm odd}}
\frac{e^{-\pi z\sqrt{m^2+n^2}}}{\sqrt{m^2+n^2}} .
\label{eq:phi}
\end{equation}

The slowest decay comes from the four terms $m,n=\pm1$, which together give $4\sqrt2\,e^{-\sqrt2\,\pi z}$. One step of $z=1$ multiplies this by $e^{-\sqrt2\,\pi}=0.01176$.

The component $m=n=0$ is absent because the plane is neutral. A plane therefore has no uniform potential, and its influence dies out exponentially, so a sum over planes converges rapidly. The result also has zero lateral average at every height between planes. In the bulk this makes it the periodic solution of Poisson's equation with zero mean, which is the solution that the usual bulk constant refers to. Outside a cut crystal it makes the potential tend to zero, as required.

\section*{Part (b)}

\textit{Derive a relation between $M_{\rm surf}$, $M_{\rm bulk}$ and $M_{\rm layer}$.}

\subsection*{Answer}

Choose an ion in the bulk and divide all other ions into three groups: those in its own (001) plane, those above and those below. By definition the first group contributes $M_{\rm layer}$. Let the ions below contribute $T$.

Reflection in the plane of the chosen ion carries each ion below to a lattice site above. The heights $-k$ and $+k$ differ by the even number $2k$, so the two sites carry the same charge. Their distances from the chosen ion are also equal. The upper half therefore contributes $T$ as well:
\begin{equation}
M_{\rm bulk}=M_{\rm layer}+2T
\quad\Longrightarrow\quad
T=\tfrac12\left(M_{\rm bulk}-M_{\rm layer}\right).
\label{eq:T}
\end{equation}
The cut removes the upper half and leaves the rest unchanged, so
\begin{align}
M_{\rm surf}&=M_{\rm layer}+T\nonumber\\
&=M_{\rm layer}+\tfrac12M_{\rm bulk}-\tfrac12M_{\rm layer}\nonumber\\
&=\tfrac12\left(M_{\rm bulk}+M_{\rm layer}\right).
\label{eq:main}
\end{align}
The surface constant is the mean of the other two because the surface ion has neighbouring planes on one side, the bulk ion on two sides and the ion of an isolated plane on none.

\section*{Part (c)}

\textit{Evaluate $M_{\rm surf}$ and state how many decimals the given data support. Then find $T$ directly from part (a).}

\subsection*{Answer}

The given constants yield
\begin{equation}
M_{\rm surf}=\frac{1.7476+1.6155}{2}=1.68155 .
\end{equation}
Each input may be wrong by up to $0.00005$ through rounding, and so may their average. The data place $M_{\rm surf}$ between $1.6815$ and $1.6816$ and do not settle the fourth decimal. The value $1.6815$ is the average cut off after four decimals.

More digits settle the matter. An Ewald sum gives $M_{\rm bulk}=1.747565$. Summing the plane over a large neutral square, with edge ions counted as one half and corner ions as one quarter, gives $M_{\rm layer}=1.615543$. The average is $1.681554$, which rounds to $1.6816$.

For the direct route, the plane at depth $k$ has an ion of relative sign $(-1)^k$ straight below the chosen ion. Its potential there is $(-1)^k\phi(k)$, and the minus sign in the definition of $M$ turns this into a contribution $(-1)^{k+1}\phi(k)$. With $\phi(1)=0.0667845$, $\phi(2)=0.0007826$ and $\phi(3)=0.0000092$ from Eq.~\eqref{eq:phi},
\begin{equation}
T=\phi(1)-\phi(2)+\phi(3)-\dots
=0.0667845-0.0007826+0.0000092=0.066011 .
\end{equation}
This route does not use $M_{\rm bulk}$, and it leads to the same surface constant, $1.615543+0.066011=1.681554$.

The surface ion lacks $T/M_{\rm bulk}=3.78\%$ of the bulk constant. The loss is small although half the crystal is gone, because each missing plane is neutral and nearly cancels its own effect within one interplanar distance.

\section*{Part (d)}

\textit{How thick must a slab be to reproduce $M_{\rm surf}$? What is the constant of an ion in the second plane of a thick crystal?}

\subsection*{Answer}

In a slab of $N$ planes the top ion has $N-1$ planes below it:
\begin{equation}
M_{\rm top}(N)=M_{\rm layer}+\sum_{k=1}^{N-1}(-1)^{k+1}\phi(k).
\end{equation}
For $N=1,2,3,4$ this gives $1.61554$, $1.68233$, $1.68154$ and $1.68155$. Two planes overshoot the limit by about $0.0008$, since the second plane below, which has the opposite effect, is missing. Three planes already agree with the limit to about $0.00001$. This concerns the electrostatics of fixed point charges. A slab in an electronic-structure calculation must also converge its relaxation and its electron density, which this estimate does not cover.

An ion in the second plane has a complete half-crystal below it and one plane above it:
\begin{align}
M_{\rm second}&=M_{\rm layer}+T+\phi(1)\nonumber\\
&=(M_{\rm layer}+2T)+\phi(1)-T\nonumber\\
&=M_{\rm bulk}+\phi(1)-T=1.74834 .
\end{align}
This is slightly above the bulk value. The nearest missing plane is now two steps away, and in the bulk that plane has ions of the same sign facing the chosen ion, which lower $M$. The approach to the bulk alternates in sign.

\section*{Part (e)}

\textit{Apply the same reasoning to an ion at a kink, where a half-finished row ends at the edge of a half-finished plane on top of the crystal. Does the reasoning hold for a (111) surface?}

\subsection*{Answer}

The kink ion has a half-crystal below it, half of its own plane beside it, and half of its own row. Let an infinite alternating row contribute $M_{\rm row}$. The rest of the plane contributes $M_{\rm layer}-M_{\rm row}$, of which one side is present; by reflection in the row this is half. The row itself is also halved by reflection. Thus
\begin{align}
M_{\rm kink}&=T+\tfrac12(M_{\rm layer}-M_{\rm row})+\tfrac12M_{\rm row}\nonumber\\
&=\tfrac12(M_{\rm bulk}-M_{\rm layer})+\tfrac12M_{\rm layer}
=\tfrac12M_{\rm bulk}=0.8738 .
\end{align}
The row constant cancels. In this model an ion at a kink is held with about half the electrostatic strength of an ion within a flat terrace ($0.8738$ against $1.6816$). The result of part (b) therefore applies to terrace ions away from steps.

For a (111) cut the planes consist of cations alone and anions alone. Such a plane has a uniform component, whose potential changes linearly with distance instead of decaying. The contributions of successive planes alternate in sign and grow, so the half-crystal sum $T$ has no limit. Equation~\eqref{eq:main} cannot be carried over. The argument does carry over to a cut for which the planes are neutral and a symmetry exchanges the two half-crystals while leaving the chosen ion in place.

\section*{Part (f)}

\textit{Cadmium oxide has the rock-salt structure. Take the rough value $d=0.235$ nm and the formal charge number $Z=2$. Find the site potentials at the surface and in the bulk, and say what the difference means for an electron.}

\subsection*{Answer}

With $e/(4\pi\varepsilon_0)=1.43996$ V\,nm, the unit of potential is
\begin{equation}
V_0=\frac{Ze}{4\pi\varepsilon_0d}
=\frac{2\times1.43996\ {\rm V\,nm}}{0.235\ {\rm nm}}=12.255\ {\rm V}.
\end{equation}
The magnitudes are
\begin{align}
|V_{\rm surf}|&=1.68155\times12.255\ {\rm V}=20.61\ {\rm V},\\
|V_{\rm bulk}|&=1.74756\times12.255\ {\rm V}=21.42\ {\rm V},
\end{align}
and their difference is $TV_0=0.066011\times12.255\ {\rm V}=0.81$ V.

At an anion the potential is positive, so an electron has energy $-20.61$ eV at the surface and $-21.42$ eV in the bulk. It is bound less strongly at the surface by $0.81$ eV. At a cation the potential is negative, and the electron energy falls from $+21.42$ to $+20.61$ eV. Anion levels move up and cation levels move down, so within this model their electrostatic separation shrinks by $2\times0.81=1.62$ eV.

\section*{Part (g)}

\textit{Estimate the main effects left out, one at a time with the other settings held fixed. Is the 0.81 eV shift a prediction for a real surface?}

\subsection*{Answer}

\textbf{Charge and temperature.} Bonding in an oxide is partly covalent. If the effective charge number is $1.5$ instead of $2$, a rough assumption, all potentials scale by $0.75$: the surface value becomes $15.46$ V and the difference $0.61$ V. Heating from 300 K to a growth temperature of 500 K, with a rough linear expansion coefficient of $1.4\times10^{-5}$ K$^{-1}$, lengthens $d$ by $0.28\%$ and lowers the surface potential by $0.06$ V.

\textbf{Rumpling.} Suppose the anions and cations of the top plane differ in height by $0.02\,d$. Each anion--cation pair occupies an area $2d^2$ and carries an extra dipole $Ze\times0.02\,d$. A sheet of dipoles $p$ per area $A$ produces a potential step $p/(\varepsilon_0A)$, here
\begin{equation}
\Delta V=\frac{0.02\,Zed}{2\varepsilon_0d^2}
=2\pi\times0.02\,V_0=1.54\ {\rm V}.
\end{equation}

\textbf{Polarization.} In the bulk the field at an ion vanishes by symmetry. At the surface the half-crystal below produces a field. Differentiating Eq.~\eqref{eq:phi} gives its magnitude in units of $V_0/d$:
\begin{equation}
F=\sum_{k\ge1}(-1)^{k+1}\,2\pi\!\!\sum_{m,n\ {\rm odd}}
e^{-\pi k\sqrt{m^2+n^2}}=0.2947,
\end{equation}
so $E_0=0.2947\times12.255\ {\rm V}/0.235\ {\rm nm}=15.4$ V/nm. It points outward at anions and inward at cations.

For a rough estimate, let only the ions of the top plane polarize and neglect the dipoles induced in deeper planes. Let $\tilde p=p/(4\pi\varepsilon_0)$ be the outward dipole, and take rough polarizability volumes $\alpha_{\rm O}=0.002$ nm$^3$ and $\alpha_{\rm Cd}=0.001$ nm$^3$. A perpendicular dipole at distance $r$ in the plane adds a field $-\tilde p/r^3$. The sum of $1/r^3$ over the whole square lattice is $9.0336/d^3$. Like ions form a square lattice of side $\sqrt2\,d$, so their share is $S=9.0336/(2^{3/2}d^3)=246$ nm$^{-3}$, and the unlike ions supply the remainder, $S'=450$ nm$^{-3}$. Then
\begin{align}
\tilde p_{\rm O}&=\alpha_{\rm O}\,(E_0-S\tilde p_{\rm O}-S'\tilde p_{\rm Cd}),\\
\tilde p_{\rm Cd}&=\alpha_{\rm Cd}\,(-E_0-S'\tilde p_{\rm O}-S\tilde p_{\rm Cd}).
\end{align}
The solution is $\tilde p_{\rm O}=0.0358$ and $\tilde p_{\rm Cd}=-0.0253$ V\,nm$^2$. The net dipole points outward and raises the vacuum above the interior by
\begin{equation}
\frac{4\pi(\tilde p_{\rm O}+\tilde p_{\rm Cd})}{2d^2}=1.20\ {\rm V}.
\end{equation}
Relative to the vacuum, deep sites shift by the full $-1.20$ V. Sites in the dipole plane shift by half of it, $-0.60$ V, because a perpendicular dipole has no potential in its own plane. The difference between bulk and surface magnitudes becomes $0.81-0.60=0.21$ V at anions and $0.81+0.60=1.41$ V at cations. These figures carry an error of about $0.2$ V from the neglect of deeper planes: if all planes may polarize, the same inputs give a step of $1.04$ V and differences of $0.36$ V at anions and $1.18$ V at cations. The rough polarizabilities matter more than this. With all planes polarizable, raising $\alpha_{\rm O}$ to $0.00254$ nm$^3$ gives a step of $1.52$ V and differences of $0.18$ and $1.33$ V; raising $\alpha_{\rm Cd}$ to $0.00154$ nm$^3$ instead gives $0.47$ V, $0.56$ V and $0.90$ V; equal values of $0.0015$ nm$^3$ give no step and $0.76$ V at both sites. If rumpling moves the anions outward, its step has the opposite sign to the polarization step.

\textbf{Response to a missing electron.} When an electron is removed, the electrons around the site rearrange. For a cavity of radius $d$ in a medium of electronic dielectric constant 5 (rough), the field energy outside the cavity falls by
\begin{equation}
\frac{e^2}{4\pi\varepsilon_0}\,\frac{1}{2d}\left(1-\frac15\right)=2.45\ {\rm eV}.
\end{equation}
This reduces the removal energy in the bulk. The figure is rough: the polarizability volumes used above correspond, by the Clausius--Mossotti relation, to a dielectric constant of about 3.8, which would give 2.26 eV. A surface ion has no polarizable matter on its outer side, so its reduction is different, and the point-ion model does not supply that difference.

\textbf{Comparison with a real surface.} Partly covalent bonding makes the effective charges smaller than the formal ones. With all planes polarizable and the first set of polarizabilities, the shift changes by about half its size. Rumpling can matter more: for unpolarized ions, a rumpling of $0.02\,d$ with the anions outward turns the $0.81$ V difference into about $1.63$ V at anions and $0.02$ V at cations, and the reverse with the anions inward. Real CdO is also usually a degenerate $n$-type semiconductor, whose free carriers and band bending near the surface are absent from the model. The $0.81$ eV is therefore a property of the ideal lattice and not a prediction of a measured level shift. The constant $M_{\rm surf}$ keeps a definite use in cluster calculations: a set of rigid point charges placed around a cluster to represent this unrelaxed surface should, together with the formal point charges of the cluster's own ions, reproduce the corresponding site potential. The shape of a finite block matters. A cube of whole charges with an odd number of ions per edge and the ion at the centre of the top face approaches this value slowly: the error in $M$ falls as the inverse edge length and is still $0.05$ for 21 ions per edge. Halving the charges on the side faces and quartering those on the vertical edges reduces it to below $10^{-4}$. A cube of whole charges with 20 ions per edge, whose planes are neutral, does equally well for an ion next to the centre of the face.
